# Mean lifetime of equal-load-sharing bundles with power-law failure rates

Suppose that the life of one insulating layer is known at a given field, and the life of a series stack of many such layers is wanted at the same initial field per layer. The calculation must decide by what factor to multiply the single-layer life. If the layers fail without memory and the stack is lost at its first failure, the factor is one over the number of layers. If each failed layer becomes a short and the others carry on under a higher field, the factor for a stack of many layers is set by the field exponent instead, and adding more layers hardly changes it. The second factor is derived here, with the conditions on which it rests.

## Assumptions and theorem

A bundle has \(N\) identical elements and carries a constant total load \(Nf_0\).

1. **Equal sharing.** The survivors share the total load equally, and the sharing adjusts at once after each failure. With \(k\) survivors, each carries \(f=Nf_0/k\).
2. **Memoryless failure.** A survivor under load \(f\) fails at the rate \((f/f_0)^n/\tau_0\), whatever its past. Given the loads, elements fail independently.
3. **End of life.** The bundle lifetime \(T\) is the time of the last failure.

An isolated element held at \(f_0\) has the constant failure rate \(1/\tau_0\), so its mean lifetime is \(\tau_0\). This is the lifetime with which the bundle is compared.

**Theorem.** For fixed \(n>0\), as \(N\to\infty\) at fixed initial load per element \(f_0\),
\[
\frac{\langle T\rangle}{\tau_0}\to\frac1n ,
\]
and the probability that \(T/\tau_0\) differs from \(1/n\) by more than any fixed amount tends to zero.

## Lemma 1: the mean at finite N

**Lemma 1.** For every \(N\ge1\),
\[
\frac{\langle T\rangle}{\tau_0}=\sum_{k=1}^{N}a_k,\qquad
\frac{\mathrm{Var}\,T}{\tau_0^2}=\sum_{k=1}^{N}a_k^2,\qquad
a_k=\frac{k^{n-1}}{N^n}.
\]

*Proof.* While \(k\) elements survive, each fails at the rate \((N/k)^n/\tau_0\). The probability that none has failed after a further time \(s\) is the product of \(k\) equal exponentials, \(e^{-R_ks}\), with
\[
R_k=\frac{k}{\tau_0}\left(\frac Nk\right)^n .
\]
The waiting time \(s_k\) therefore has the density \(R_ke^{-R_ks}\), with
\[
\langle s_k\rangle=\frac1{R_k},\qquad \langle s_k^2\rangle=\frac2{R_k^2},\qquad
\mathrm{Var}\,s_k=\frac1{R_k^2}.
\]
Two failures coincide with probability zero, so the bundle passes once through each stage \(k=N,N-1,\ldots,1\), and \(T=\sum_k s_k\). The rates in a stage depend on \(k\) alone, not on how long earlier stages lasted, so the \(s_k\) are independent and their variances add. Finally
\[
\frac1{R_k}=\frac{\tau_0}{k}\left(\frac kN\right)^n=\tau_0a_k .\qquad\blacksquare
\]

Two opposing effects are visible in \(R_k\): fewer survivors offer fewer chances of failure, but each is more heavily loaded. At \(n=1\) they cancel. Then \(R_k=N/\tau_0\) in every stage, and the \(N\) stages of mean length \(\tau_0/N\) give \(\langle T\rangle=\tau_0\) for every \(N\).

## Lemma 2: bounds on the sum

**Lemma 2.** Let \(A_N(n)=N^{-n}\sum_{k=1}^Nk^{n-1}\). Then
\[
\frac1n\le A_N(n)\le\frac1n+\frac1N\quad(n\ge1),
\]
\[
\frac1n-\frac1{nN^n}\le A_N(n)\le\frac1n\quad(0<n<1).
\]

*Proof.* For \(n\ge1\) the function \(x^{n-1}\) does not decrease, so \(k^{n-1}\) is at least its integral from \(k-1\) to \(k\). Summation gives
\[
\sum_{k=1}^Nk^{n-1}\ge\int_0^Nx^{n-1}dx=\frac{N^n}n .
\]
For \(k\le N-1\), the same term is at most the integral from \(k\) to \(k+1\). Keeping the last term apart,
\[
\sum_{k=1}^Nk^{n-1}\le N^{n-1}+\int_1^Nx^{n-1}dx\le N^{n-1}+\frac{N^n}n .
\]
Division by \(N^n\) gives the first pair of bounds.

For \(0<n<1\) the function decreases and the comparisons reverse:
\[
\int_1^{N+1}x^{n-1}dx\le\sum_{k=1}^Nk^{n-1}\le\int_0^Nx^{n-1}dx .
\]
The left side is \([(N+1)^n-1]/n\ge(N^n-1)/n\), and the right side is \(N^n/n\). Division by \(N^n\) completes the proof. \(\blacksquare\)

## Proof of the theorem

By Lemma 1, \(\langle T\rangle/\tau_0=A_N(n)\). Both bounds of Lemma 2 tend to \(1/n\), which proves the statement about the mean.

For the scatter, replace one factor in each \(a_k^2\) by the largest \(a_k\):
\[
\frac{\mathrm{Var}\,T}{\tau_0^2}\le\left(\max_ka_k\right)\sum_{k=1}^Na_k .
\]
The largest \(a_k\) is \(a_N=1/N\) for \(n\ge1\) and \(a_1=N^{-n}\) for \(0<n<1\). It tends to zero, while the sum tends to \(1/n\), so the variance vanishes. Hence
\[
\left\langle\left(\frac T{\tau_0}-\frac1n\right)^2\right\rangle
=\frac{\mathrm{Var}\,T}{\tau_0^2}+\left(\frac{\langle T\rangle}{\tau_0}-\frac1n\right)^2\to0 .
\]
The probability of a deviation larger than \(\epsilon\) is at most this mean square divided by \(\epsilon^2\), and so tends to zero. \(\blacksquare\)

**Remark on the size of the scatter.** For \(n>1/2\), Lemma 2 applies with \(2n-1\) in place of \(n\):
\[
N\frac{\mathrm{Var}\,T}{\tau_0^2}=N^{-(2n-1)}\sum_{k=1}^Nk^{(2n-1)-1}\to\frac1{2n-1}.
\]
The standard deviation then falls as \(N^{-1/2}\).

## How large must N be?

**Proposition 1.** For fixed \(n\ge3\),
\[
\frac{\langle T\rangle}{\tau_0}=\frac1n+\frac1{2N}+\frac{n-1}{12N^2}+o(N^{-2}).
\]

*Proof.* Put \(g(x)=x^{n-1}\) and \(h=1/N\), so that \(\langle T\rangle/\tau_0=h\sum_{k=1}^Ng(kh)\). The trapezoid rule on \([0,1]\) gives the end points half weight. Since \(g(0)=0\) and \(g(1)=1\), our sum exceeds the trapezoid sum by \(h/2=1/(2N)\).

For one cell from \(a\) to \(b=a+h\), let \(w=(x-a)(b-x)\). It vanishes at both ends, \(w'(a)=h\), \(w'(b)=-h\), and \(w''=-2\). Two integrations by parts give
\[
\int_a^bwg''dx=-\int_a^bw'g'dx=h[g(a)+g(b)]-2\int_a^bg\,dx .
\]
Half of this is the trapezoid value minus the integral. Because \(w\ge0\) and \(\int_a^bw\,dx=h^3/6\), the error of the cell is \(h^3g''(\xi)/12\) for some \(\xi\) in it. For \(n\ge3\), \(g''\) is continuous on \([0,1]\), so the errors add up to
\[
\frac{h^2}{12}\sum_{\rm cells}h\,g''(\xi)
=\frac{h^2}{12}\left[g'(1)-g'(0)\right]+o(h^2)
=\frac{n-1}{12N^2}+o(N^{-2}).
\]
The integral itself is \(1/n\). \(\blacksquare\)

The first correction is small relative to \(1/n\) when \(N\gg n/2\). If instead \(n\gg N\), the first failure raises the load so much that the rest follow almost at once. The sum is then dominated by \(a_N=1/N\), and the mean tends to \(\tau_0/N\). With \(N=10\) and \(n=1000\) it is \(0.10000\,\tau_0\), a hundred times \(\tau_0/n\). The order of limits therefore matters.

Small exponents are slow for another reason: Lemma 2 allows a deviation of order \(N^{-n}\). For \(n=0.5\) and \(N=200\) the mean is \(1.8992\,\tau_0\), still 5% below the limit \(2\tau_0\). At \(n=0\) load has no effect, and the mean is \(\tau_0\sum_k1/k\), which grows as \(\ln N\). For \(N=200\) it is \(5.878\,\tau_0\).

## The course of the collapse

**Proposition 2.** For large \(N\), the surviving fraction at time \(t<\tau_0/n\) tends to
\[
u(t)=\left(1-\frac{nt}{\tau_0}\right)^{1/n}.
\]

*Proof.* The time to reach a fraction \(u\) is the sum of the stages with \(k>uN\). Its mean, in units of \(\tau_0\), is
\[
\frac1N\sum_{k>uN}\left(\frac kN\right)^{n-1}\to\int_u^1x^{n-1}dx=\frac{1-u^n}{n}.
\]
Its variance is part of the vanishing variance of \(T\), so this time becomes sharp. Solving \(t/\tau_0=(1-u^n)/n\) for \(u\) gives the result. \(\blacksquare\)

The same equation says that, when a fraction \(u\) survives, a fraction \(u^n\) of the life remains. For \(n=10\), a large bundle still has 93% of its elements at half of its life and 79% at nine tenths. A count of failed elements thus gives little warning unless it is converted through \(u^n\).

## Where the factor 1/n comes from: failure with memory

Assumption 2 can be relaxed. Give the elements independent random damage thresholds \(W_i\), all with mean 1 and the same survival function \(S(W)=P(W_i>W)\). Let damage grow as
\[
\frac{dW}{dt}=\frac1{\tau_0}\left(\frac f{f_0}\right)^n .
\]
An isolated element at \(f_0\) again has mean life \(\tau_0\). The choice \(S=e^{-W}\) restores memoryless failure.

**Proposition 3.** For \(n\ge1\), \(\langle T\rangle/\tau_0\to\int_0^\infty S(W)^n\,dW\).

*Proof.* Equal loads give all survivors the same \(W\). If \(K(W)\) elements have thresholds above \(W\), then \(f/f_0=N/K\) and \(dt=\tau_0(K/N)^ndW\). Therefore
\[
\frac{\langle T\rangle}{\tau_0}=\int_0^\infty\left\langle\left(\frac{K(W)}N\right)^n\right\rangle dW .
\]
By the law of large numbers \(K/N\to S\), so the integrand tends to \(S^n\). Since \(K/N\le1\) and \(n\ge1\), the integrand is at most \(\langle K/N\rangle=S(W)\), whose integral is the mean threshold, 1. This common integrable bound allows the limit to be taken under the integral. \(\blacksquare\)

For \(S=e^{-W}\) the integral is \(1/n\), a second derivation of the mean for \(n\ge1\). For a Weibull law, \(S=\exp[-(W/c)^\beta]\), with \(c\) fixed by the unit mean, the substitution \(W=n^{-1/\beta}W'\) gives
\[
\int_0^\infty e^{-n(W/c)^\beta}dW=n^{-1/\beta}\int_0^\infty S(W')\,dW'=n^{-1/\beta}.
\]
The factor \(1/n\) is the case \(\beta=1\). Ageing elements, \(\beta>1\), give a longer bundle life at the same \(\tau_0\) and \(n>1\), because fewer of them fail early and start the overload. Elements prone to early failure, \(\beta<1\), give a shorter one: for \(n=10\) the factor is 0.056 at \(\beta=0.8\) and 0.010 at \(\beta=0.5\).

## Dielectric stack: what shares the load

Mechanically parallel fibres share a force. Capacitors wired in parallel at fixed voltage do not share load: each feels the full voltage whatever the others do. The dielectric counterpart of the bundle is a series stack at fixed total voltage in which a failed layer becomes a short. With \(k\) identical layers left, the field in each is \(NE_0/k\).

Take \(N=200\) AlN layers, each 50 nm thick, separated by floating electrodes, at \(E_0=2\) MV/cm and 423 K. Each layer holds 10 V and the stack 2000 V. The model parameters are \(n=10\) and \(\tau_0=100\,000\) h. Proposition 1 gives
\[
\frac{\langle T\rangle}{\tau_0}\simeq\frac1{10}+\frac1{400}+\frac9{12\times40\,000}=0.10252,
\]
or about 10 250 h, against the limit of 10 000 h. The sum in Lemma 1 gives the same digits. A simulation of 10 000 stacks, with a separate random threshold for each layer, gives \(0.10266\pm0.00016\), where the uncertainty is one standard error.

The standard deviation from stack to stack is 1660 h, or 16% of the mean. At fixed field per layer, the mean is \(0.157\,\tau_0\) for 10 layers, \(0.110\,\tau_0\) for 50 and \(0.1005\,\tau_0\) for 1000. The first failure comes after 500 h on average. That would be the whole life if one short were fatal, as in a parallel connection of the same 200 layers at the same field.

## What the model leaves out

The thickness, field and temperature are meant to lie in the rough regime of thin AlN films. The exponent and \(\tau_0\) are round choices, not measurements, and the number of layers is chosen to make \(N\gg n\). Of the omissions sized below, and at the parameter values assumed for them, memory changes the ratio \(\langle T\rangle/\tau_0\) most: \(\beta=1.5\) gives \(10^{-2/3}=0.215\), or 2.15 times the memoryless limit. A real stack whose layers age in this way would break assumption 2, and the estimate of 10 000 h would become about 21 500 h at the same \(\tau_0\).

**Field law.** Replace the power law by the rate \(\exp[n(E/E_0-1)]/\tau_0\), which has the same value and logarithmic slope at \(E_0\). The stage sum becomes an integral over \(u=k/N\), and \(v=1/u\) gives
\[
\int_0^1e^{-n(1/u-1)}\frac{du}u=e^n\int_1^\infty\frac{e^{-nv}}v\,dv=0.0916\quad(n=10).
\]
This is 8% below \(1/n\). The life is shorter because \(x-1\ge\ln x\) makes the exponential rate at least as large at every load.

**Unequal voltages.** In the steady state all layers carry the same leakage current. For emission from charged traps, the potential energy \(-q^2/(4\pi\varepsilon x)-qEx\) has its maximum at \(x=\sqrt{q/(4\pi\varepsilon E)}\), which lowers the barrier by \(\Delta=\sqrt{q^3E/(\pi\varepsilon)}\). Here \(\varepsilon\) is the optical permittivity, taken as \(4.4\,\varepsilon_0\). With \(J\propto E\,e^{\Delta/k_BT}\) and \(\Delta\propto\sqrt E\),
\[
m=\frac{d\ln J}{d\ln E}=1+\frac\Delta{2k_BT}=8.0 .
\]
An assumed logarithmic spread of 0.30 in the leakage prefactor then gives a field spread of \(0.30/8.0\), or 3.7%. Let layer \(i\) have the relative field \(g_i\), log-normal with mean 1, and let \(G\) be the sum of \(g_i\) over survivors divided by \(N\). Its field is \(E_0g_i/G\). With \(dW/dt=G^{-n}/\tau_0\), it survives to \(W\) with probability \(e^{-g_i^nW}\), so for large \(N\)
\[
G(W)=\left\langle g\,e^{-g^nW}\right\rangle,\qquad
\frac{\langle T\rangle}{\tau_0}\to\int_0^\infty G^n\,dW=0.0940 ,
\]
6% below \(1/n\). The slope \(m\) is held at its initial value. Letting it follow the emission law as the field rises gives 0.0945 instead. The result depends strongly on the assumed leakage spread: at fixed \(m\) it is 0.079 for a spread of 0.6, 0.055 for 1.0 and 0.031 for 1.5, where this effect outweighs the memory effect sized above.

**Delay in sharing.** After a short, the source recharges the surviving layers in series, and identical layers share the voltage equally as soon as this charging ends. Layers with unequal leakage then drift to their steady division. A small deviation of the field changes the leakage by \(dJ/dE=mJ/E_0\) per unit field, so it decays over roughly \(\varepsilon_sE_0/(mJ)\). For a rough leakage of \(10^{-8}\) A/cm² and a static permittivity of \(8.5\,\varepsilon_0\), the ratio \(\varepsilon_sE_0/J\) is about 150 s, and division by \(m=8.0\) gives about 19 s. The mean wait for a failure is 500 h at first and still about 3500 s with 100 layers left, when only about \(2^{-10}\) of the life remains.

**Intrinsic breakdown.** A rough limit of 8 MV/cm is reached with 50 survivors. Sudden loss of these removes about \(10^{-6}\) of the mean life.

**Tunnelling.** For a barrier \(\phi=2\) eV and mass \(m_t=0.3\,m_e\), an electron at the Fermi level crosses a triangular barrier of width \(\phi/(qE_0)=10\) nm. The semiclassical exponent is
\[
2\int_0^{\phi/(qE_0)}\frac{\sqrt{2m_t(\phi-qE_0x)}}\hbar\,dx
=\frac{4\sqrt{2m_t}\,\phi^{3/2}}{3\hbar qE_0}=52.9 .
\]
Even with a generous incident flux of \(3.2\times10^{12}\) A/cm², electrons at the Fermi level carry only \(3.4\times10^{-11}\) A/cm² at the initial field, far under the assumed leakage. The bound rises steeply as layers fail. With 170 layers left it is about \(9\times10^{-8}\) A/cm², above the \(4\times10^{-8}\) A/cm² that the emission law gives at that field, while about a fifth of the life remains. These figures count only electrons at the Fermi level. Electrons thermally excited to an energy \(\epsilon\) above it are rarer but meet a lower and thinner barrier. At the initial field their total exponent is \(52.9\,(1-\epsilon/\phi)^{3/2}+\epsilon/k_BT\), which has its smallest value, 46.1, near \(\epsilon=1.04\) eV. With the same generous flux this exponent alone gives about \(3\times10^{-8}\) A/cm², already above the assumed leakage, and a sum over energies gives more. This bound alone therefore cannot rule tunnelling out, but its flux is far larger than a metal supplies at such energies. A sum over energies with the supply of a free-electron metal at 423 K and the same barrier gives about \(4\times10^{-12}\) A/cm² at the initial field, or \(2\times10^{-11}\) A/cm² with image-force lowering, far under the assumed leakage. On that estimate tunnelling overtakes emission between 140 and 120 surviving layers, when less than 3% of the life remains. A lower barrier or mass would move this point earlier.

**Temperature.** At the initial field the leakage heat is \(10^{-8}\times2000=2\times10^{-5}\) W/cm². With an assumed thermal resistance of 1 K cm²/W it warms the stack by \(2\times10^{-5}\) K. The heating rises steeply as layers fail. If the emission law still holds and the extra leakage caused by the warming is ignored, the rise is about 0.01 K with 100 layers left and about 100 K with 50, when about \(10^{-6}\) of the mean life remains. At these fields, however, emission is no longer the larger current: with the barrier and metal supply used above, tunnelling gives a rise of order 1 K with 100 layers left and over 100 K with 80, when about \(10^{-4}\) of the mean life remains. Heating thus cuts the last stages short but hardly changes the mean life. For the mean life, a temperature of use 5 K higher than assumed matters far more: for a rough activation energy of 1 eV it shortens \(\tau_0\) by a factor of 1.38. The ratio \(\langle T\rangle/\tau_0\) is unchanged if \(n\) is.

Incomplete shorts and damage to neighbouring layers by the discharge are not sized here. Either would break the sharing rule or the independence on which the theorem rests. The main computed values are collected in the numerical output below.

## Numbers as computed

```
layers N = 200; load exponent n = 10 (no unit)
single-layer mean life tau0 = 100000 h
layer thickness = 50 nm; field = 2.0 MV/cm
voltage per layer = 10.0 V; stack = 2000 V
temperature = 423 K
limit 1/n = 0.10000 tau0 = 10000 h
exact mean life, N=200: 0.102519 tau0 = 10251.9 h
1/n + 1/(2N) + (n-1)/(12N^2) = 0.102519 tau0
simulated mean = 0.10266 +- 0.00016 tau0
standard deviation of life = 0.01661 tau0 = 1661 h
relative standard deviation = 16.2 %
mean life for N=10, n=10: 0.157430 tau0
mean life for N=50, n=10: 0.110300 tau0
mean life for N=1000, n=10: 0.100501 tau0
mean life for N=10000, n=10: 0.100050 tau0
mean life for N=200, n=0.5: 1.8992 tau0 (limit 2)
mean life for N=200, n=0: 5.8780 tau0
mean life for N=10, n=1000: 0.10000 tau0
surviving fraction at 0.5 of tau0/n: 0.9330
surviving fraction at 0.9 of tau0/n: 0.7943
mean wait for first failure = 500 h
Weibull shape 1.5: limit life = 0.2154 tau0
  simulated, N=5000: 0.2153 tau0
  ratio to memoryless limit = 2.154
exponential field law, limit life = 0.09156 tau0
  same law, N=200: 0.09408 tau0
optical, static permittivity = 4.4, 8.5 (rough)
leakage slope dlnJ/dlnE = 8.02 (no unit)
assumed log-spread of leakage = 0.30 (no unit)
resulting field spread = 3.74 %
limit life with leakage spread = 0.09398 tau0
rough intrinsic breakdown field = 8 MV/cm
survivors when it is reached = 50
fraction of mean life lost by it = 1.03e-06
rough leakage = 1e-08 A/cm2
dielectric relaxation time = 151 s
mean wait with 100 survivors = 3516 s
leakage heat = 2.0e-05 W/cm2
assumed thermal resistance = 1 K cm2/W
temperature rise = 2.0e-05 K
activation energy = 1.0 eV (rough)
tau0 shortened by 5 K excess: factor 1.38
barrier = 2.0 eV; mass = 0.3 m_e (rough)
tunnel distance = 10.0 nm; exponent = 52.9
assumed incident flux = 3.2e+12 A/cm2
upper bound of tunnel current = 3.4e-11 A/cm2
```
